# Kerker Preconditioning in Augmented Plane Waves by Yukawa Pseudo-Charges: test program

```python
"""Kerker preconditioning of a density residual F in a sphere-plus-interstitial
representation.  Result under test: K F = F - lambda^2 W/(4 pi), where
(Laplacian - lambda^2) W = -4 pi F is solved by a smooth pseudo-density having
the same modified-Bessel (Yukawa) moments as F in each sphere, followed by a
Dirichlet problem inside each sphere.
Symbols: LAM = lambda (1/bohr), L = cubic cell edge (bohr), n = common Bessel
order of the pseudo-density, gmax = plane-wave cutoff (1/bohr), tau and R =
centre and radius of a sphere.  Hartree atomic units throughout.
"""
from functools import lru_cache
from math import factorial
import numpy as np
from scipy.special import iv, jv, kv, lpmv, eval_legendre

L, LAM, LMAX, ORDER = 8.0, 0.8, 6, 10
VOL, B = L**3, 2*np.pi/L
PI4 = 4*np.pi
# Gaussian charges: monopole q, dipole p along z, xy moment D, exponent a
SPHERES = [dict(tau=np.array([2., 2., 2.]), R=1.8, q=1.0, p=0.0, D=0.3, a=12.),
           dict(tau=np.array([6., 5., 6.]), R=1.4, q=-0.4, p=0.2, D=0.0, a=16.)]
C0 = -sum(s["q"] for s in SPHERES)/VOL
WAVES = [((0, 0, 0), C0), ((1, 0, 0), 0.01), ((-1, 0, 0), 0.01),
         ((1, 1, -1), 0.004+0.003j), ((-1, -1, 1), 0.004-0.003j)]
LV = np.array([l for l in range(LMAX+1) for m in range(-l, l+1)])
DF = np.array([np.prod(np.arange(1., 2*l+2, 2)) for l in LV])


def jl(l, x):
    return np.sqrt(np.pi/(2*x))*jv(l+0.5, x)


def il(l, x):
    return np.sqrt(np.pi/(2*x))*iv(l+0.5, x)


def kl(l, x):
    return np.sqrt(2/(np.pi*x))*kv(l+0.5, x)


def harmonics(v):
    """Complex spherical harmonics, rows ordered like LV."""
    r = np.linalg.norm(v, axis=1)
    ct = np.where(r > 0, v[:, 2]/np.where(r > 0, r, 1), 1.0)
    phi = np.arctan2(v[:, 1], v[:, 0])
    out = np.zeros((len(LV), len(v)), complex)
    for l in range(LMAX+1):
        for m in range(l+1):
            c = np.sqrt((2*l+1)/PI4*factorial(l-m)/factorial(l+m))
            y = c*lpmv(m, l, ct)*np.exp(1j*m*phi)
            out[l*l+l+m] = y
            if m:
                out[l*l+l-m] = (-1)**m*y.conj()
    return out


def gauss(a, b, num=40):
    x, w = np.polynomial.legendre.leggauss(num)
    return a+(b-a)*(x+1)/2, w*(b-a)/2


ct_, wt_ = np.polynomial.legendre.leggauss(16)
ph_ = 2*np.pi*np.arange(32)/32
st_ = np.sqrt(1-ct_**2)
DIRS = np.stack([np.outer(st_, np.cos(ph_)).ravel(),
                 np.outer(st_, np.sin(ph_)).ravel(),
                 np.repeat(ct_, 32)], axis=1)
WDIR = np.repeat(wt_, 32)*2*np.pi/32
YDIR = harmonics(DIRS)


# ---- densities inside the spheres, as functions of the displacement d ----
def smooth(s, d):
    x = d+s["tau"]
    return sum(c*np.exp(1j*B*(x@np.array(m, float))) for m, c in WAVES).real


def gaussian_case(s, d):
    a = s["a"]
    pol = s["q"]+2*a*s["p"]*d[..., 2]+4*a*a*s["D"]*d[..., 0]*d[..., 1]
    return smooth(s, d)+(a/np.pi)**1.5*np.exp(-a*(d**2).sum(-1))*pol


def jump_case(s, d):
    if s is SPHERES[0]:
        return 0.3-0.05*(d**2).sum(-1)+0.04*d[..., 0]*d[..., 1]
    return -0.2+0.1*d[..., 2]


def project(density, s, r):
    vals = density(s, r[:, None, None]*DIRS[None])
    return (YDIR.conj()*WDIR)@vals.T


# ---- the algorithm ----
def sphere_moments(density, s, lam):
    r, w = gauss(0, s["R"])
    f = project(density, s, r)
    return DF/lam**LV*(il(LV[:, None], lam*r)*f*w*r**2).sum(1)


def wave_moments(s, lam):
    R, total = s["R"], 0
    for m, c in WAVES:
        vec = B*np.array(m, float)
        g = max(np.linalg.norm(vec), 1e-8)
        rad = R**2/(lam**2+g**2)*(lam*il(LV+1, lam*R)*jl(LV, g*R)
                                  + g*il(LV, lam*R)*jl(LV+1, g*R))
        ang = harmonics(vec[None])[:, 0].conj()
        total = total+c*np.exp(1j*vec@s["tau"])*PI4*1j**LV*ang*rad
    return DF/lam**LV*total


@lru_cache(maxsize=None)
def wave_set(gmax):
    k = np.arange(-int(gmax/B)-1, int(gmax/B)+2)
    M = np.stack(np.meshgrid(k, k, k, indexing="ij"), -1).reshape(-1, 3)
    M = M[B*np.linalg.norm(M, axis=1) <= gmax]
    vec = B*M
    return M, vec, np.maximum(np.linalg.norm(vec, axis=1), 1e-8), harmonics(vec)


def solve(density, gmax, n=ORDER, lam_moment=LAM, keep_average=True):
    M, vec, g, Y = wave_set(gmax)
    rho = np.zeros(len(g), complex)
    for m, c in WAVES:
        rho[(M == np.array(m)).all(1)] += c
    for s in SPHERES:
        dq = sphere_moments(density, s, lam_moment)-wave_moments(s, lam_moment)
        shape = (lam_moment/g)**n*jl(n, g*s["R"])/il(n, lam_moment*s["R"])
        ang = ((-1j)**LV*dq/DF)@(Y*g**LV[:, None])
        rho += PI4/VOL*shape*ang*np.exp(-1j*vec@s["tau"])
    V = PI4*rho/(g**2+LAM**2)
    zero = int(np.argmin(g))
    if not keep_average:
        V[zero] = 0
    edge = []
    for s in SPHERES:
        bes = jl(np.arange(LMAX+1)[:, None], g*s["R"])[LV]
        edge.append(PI4*1j**LV*((Y.conj()*bes)@(V*np.exp(1j*vec@s["tau"]))))
    return dict(vec=vec, g=g, V=V, edge=edge, zero=zero, rho0=rho[zero].real)


def outside(sol, x):
    return (np.exp(1j*sol["vec"]@x)@sol["V"]).real


def inside_lm(density, sol, k, r0):
    s = SPHERES[k]
    R, lc = s["R"], LV[:, None]
    ra, wa = gauss(0, r0)
    rb, wb = gauss(r0, R)
    fa, fb = project(density, s, ra)*wa*ra**2, project(density, s, rb)*wb*rb**2
    inner = (il(lc, LAM*ra)*fa).sum(1)
    outer = (kl(lc, LAM*rb)*fb).sum(1)
    full = inner+(il(lc, LAM*rb)*fb).sum(1)
    i0 = il(LV, LAM*r0)
    free = PI4*LAM*(kl(LV, LAM*r0)*inner+i0*outer)
    return free+i0/il(LV, LAM*R)*(sol["edge"][k]-PI4*LAM*kl(LV, LAM*R)*full)


def inside(density, sol, k, d):
    w = inside_lm(density, sol, k, np.linalg.norm(d))
    return (w@harmonics(d[None])[:, 0]).real


def residual_charge(density):
    total = VOL*C0
    for s in SPHERES:
        r, w = gauss(0, s["R"])
        diff = project(density, s, r)[0]-project(smooth, s, r)[0]
        total += np.sqrt(PI4)*(diff.real*w*r**2).sum()
    return total


def screened_charge(density, sol):
    """lambda^2/(4 pi) times the integral of W over the whole cell."""
    total = VOL*sol["V"][sol["zero"]].real
    for k, s in enumerate(SPHERES):
        R, g = s["R"], sol["g"]
        ball = PI4*R**2*jl(1, g*R)/g*np.exp(1j*sol["vec"]@s["tau"])
        total -= (sol["V"]@ball).real
        r, w = gauss(0, R, 24)
        w00 = np.array([inside_lm(density, sol, k, x)[0].real for x in r])
        total += np.sqrt(PI4)*(w00*w*r**2).sum()
    return LAM**2/PI4*total


# ---- independent reference 1: full Fourier multiplier, very high cutoff ----
MR = 52
gr = B*np.arange(-MR, MR+1)
gx, gy, gz = gr[:, None, None], gr[None, :, None], gr[None, None, :]
G2 = gx**2+gy**2+gz**2
FG = np.zeros(G2.shape, complex)
for s in SPHERES:
    t = s["tau"]
    phase = np.exp(-1j*gx*t[0])*np.exp(-1j*gy*t[1])*np.exp(-1j*gz*t[2])
    FG += phase*(s["q"]-1j*s["p"]*gz-s["D"]*gx*gy)*np.exp(-G2/(4*s["a"]))/VOL
for m, c in WAVES:
    FG[m[0]+MR, m[1]+MR, m[2]+MR] += c
WG = PI4*FG/(G2+LAM**2)


def fourier_sum(coef, x):
    e = [np.exp(1j*gr*c) for c in x]
    return (((coef@e[2])@e[1])@e[0]).real


# ---- independent reference 2: Yukawa kernel summed over periodic images ----
def kernel_sum(density, x):
    total = 0.0
    for m, c in WAVES:
        v = B*np.array(m, float)
        total += (c*PI4/(v@v+LAM**2)*np.exp(1j*v@x)).real
    for s in SPHERES:
        r, w = gauss(0, s["R"], 20)
        d = r[:, None, None]*DIRS[None]
        charge = ((density(s, d)-smooth(s, d))*(w*r**2)[:, None]*WDIR).ravel()
        pos = (d+s["tau"]).reshape(-1, 3)-x
        for i in np.ndindex(7, 7, 7):
            q = pos+L*(np.array(i)-3)
            dist = np.sqrt(np.einsum("ij,ij->i", q, q))
            total += charge@(np.exp(-LAM*dist)/dist)
    return total


# ---- tests of the building blocks ----
r1, r2, cosg = 1.1, 2.3, 0.35
dist = np.sqrt(r1**2+r2**2-2*r1*r2*cosg)
ls = np.arange(45)
series = LAM*np.sum((2*ls+1)*il(ls, LAM*r1)*kl(ls, LAM*r2)*eval_legendre(ls, cosg))
assert abs(series-np.exp(-LAM*dist)/dist) < 1e-10

for s in SPHERES:
    dev = np.abs(sphere_moments(smooth, s, LAM)-wave_moments(s, LAM)).max()
    assert dev < 1e-9, dev

for l in (0, 2, 5):
    R, g = 1.8, 5.0
    r, w = gauss(0, R, 60)
    f = (r/R)**l*(1-(r/R)**2)**(ORDER-1-l)*r**2*w
    ratio = (jl(l, g*r)@f)/(il(l, LAM*r)@f)
    closed = (LAM/g)**(ORDER-l)*jl(ORDER, g*R)/il(ORDER, LAM*R)
    assert abs(ratio-closed) < 1e-9*max(1, abs(closed))
    small = 1e-3
    df = np.prod(np.arange(1., 2*l+2, 2))
    assert abs(df*il(l, small*1.3)/small**l/1.3**l-1) < 1e-5

print(f"cell edge {L} bohr, lambda {LAM} 1/bohr, lmax {LMAX}, order n {ORDER}")
for name, s in zip("AB", SPHERES):
    print(f"sphere {name}: centre {s['tau']} bohr, R {s['R']} bohr, q {s['q']} e,"
          f" p {s['p']} e bohr, D {s['D']} e bohr^2, a {s['a']} bohr^-2")
print("waves (index, coefficient in bohr^-3):",
      "; ".join(f"{m} {complex(c):.5f}" for m, c in WAVES))

# ---- conditioning of the mixing problem, finite differences in one dimension ----
KS = 1.2
print(f"model Jacobian 1+k^2/G^2 with k = {KS} 1/bohr; largest eigenvalues:")
for length in (8.0, 32.0):
    num = 160
    h = length/num
    one = np.eye(num)
    lap = (2*one-np.roll(one, 1, 0)-np.roll(one, -1, 0))/h**2
    J = one+KS**2*np.linalg.pinv(lap, rcond=1e-10, hermitian=True)
    K = one-LAM**2*np.linalg.inv(LAM**2*one+lap)
    KJ = K@J
    plain = np.linalg.eigvalsh((J+J.T)/2)[-1]
    kerker = np.linalg.eigvalsh((KJ+KJ.T)/2)[-1]
    g2 = (2*np.pi/length)**2
    assert abs(plain/(1+KS**2/g2)-1) < 1e-3
    assert abs(kerker/((g2+KS**2)/(g2+LAM**2))-1) < 1e-3
    assert kerker < KS**2/LAM**2
    print(f"  length {length:4.0f} bohr: plain {plain:.3f}, Kerker {kerker:.3f}")
print(f"  Kerker bound k^2/lambda^2 = {KS**2/LAM**2:.3f}")

# ---- case 1: Gaussian charges, reference by full Fourier sum ----
OUT = [np.array(p, float) for p in
       [(4.5, 4, 3.5), (0, 0, 6), (2, 5, 2), (6, 7.5, 6)]]
INS = [(0, np.array([0.3, 0.2, -0.1])), (0, np.array([1.0, -0.5, 0.7])),
       (1, np.array([0.1, 0.1, 0.2])), (1, np.array([-0.6, 0.5, 0.4]))]
ref_out = np.array([fourier_sum(WG, x) for x in OUT])
ref_in = np.array([fourier_sum(WG, SPHERES[k]["tau"]+d) for k, d in INS])


def errors(sol):
    a = np.array([outside(sol, x) for x in OUT])
    b = np.array([inside(gaussian_case, sol, k, d) for k, d in INS])
    return np.abs(a-ref_out).max(), np.abs(b-ref_in).max()


print("case 1, max error of W (hartree) at four sample points per region, not a bound: cutoff (1/bohr), waves,"
      " interstitial, in spheres, plain Fourier interstitial")
history = []
for gmax in (4.0, 6.0, 8.0, 12.0, 16.0):
    sol = solve(gaussian_case, gmax)
    eo, ei = errors(sol)
    cut = np.where(G2 <= gmax**2, WG, 0)
    ep = max(abs(fourier_sum(cut, x)-y) for x, y in zip(OUT, ref_out))
    history.append((eo, ei, ep))
    print(f"  {gmax:4.0f} {len(sol['g']):6d} {eo:.2e} {ei:.2e} {ep:.2e}")
best = history[-1]
assert best[0] < 1e-4 and best[1] < 1e-4
assert best[0] < history[0][0]/10 and best[1] < history[0][1]/10
assert history[3][0] < history[3][2]/5

print("order n: max error (hartree) at the four interstitial sample points, at cutoff 8 and at cutoff 12")
for n in (7, 8, 10, 12, 14):
    e8, e12 = (errors(solve(gaussian_case, c, n))[0] for c in (8.0, 12.0))
    print(f"  {n:2d} {e8:.2e} {e12:.2e}")

print("case 1 at cutoff 16: W and reference W (hartree)")
for x, y in zip(OUT, ref_out):
    print(f"  interstitial {x} bohr: {outside(sol, x):.6f} {y:.6f}")
print("  in spheres also F and K F (bohr^-3):")
for (k, d), y in zip(INS, ref_in):
    w = inside(gaussian_case, sol, k, d)
    f = float(gaussian_case(SPHERES[k], d))
    print(f"  {'AB'[k]} + {d} bohr: {w:.6f} {y:.6f}"
          f" {f:.6f} {f-LAM**2*w/PI4:.6f}")

for name, s in zip("AB", SPHERES):
    q00 = (sphere_moments(gaussian_case, s, LAM)-wave_moments(s, LAM))[0].real
    mono = np.sqrt(PI4)*q00
    assert abs(mono-s["q"]*np.exp(LAM**2/(4*s["a"]))) < 1e-8
    x = LAM*s["R"]
    factor = x**ORDER/(np.prod(np.arange(1., 2*ORDER+2, 2))*il(ORDER, x))
    print(f"sphere {name}: Yukawa monopole {mono:.6f} e,"
          f" pseudo-charge {mono*factor:.6f} e")

q1 = residual_charge(gaussian_case)
step1 = q1-screened_charge(gaussian_case, sol)
assert abs(q1) < 1e-9 and abs(step1) < 1e-3
print(f"case 1: charge of F {abs(q1):.1e} e (magnitude),"
      f" of pseudo-density {VOL*sol['rho0']:.6f} e, of K F {step1:.1e} e")

# ---- two deliberate mistakes ----
dropped = solve(gaussian_case, 16.0, keep_average=False)
ed = errors(dropped)[0]
stepd = q1-screened_charge(gaussian_case, dropped)
coulomb = solve(gaussian_case, 16.0, lam_moment=0.01)
ec = errors(coulomb)[0]
assert ed > 5*best[0] and ec > 5*best[0] and abs(stepd) > 5*abs(step1)
print(f"G=0 term deleted: max error at the four interstitial sample points {ed:.2e} hartree,"
      f" charge of K F {stepd:.5f} e")
print(f"Coulomb-limit moments: max error at the four interstitial sample points {ec:.2e} hartree")

# ---- case 2: densities that jump at the sphere surfaces ----
sol2 = solve(jump_case, 16.0)
print("case 2 at cutoff 16: W and direct kernel sum (hartree)")
for x in OUT:
    a, b = outside(sol2, x), kernel_sum(jump_case, x)
    assert abs(a-b) < 3e-4, (a, b)
    print(f"  {x} bohr: {a:.6f} {b:.6f}")
q2 = residual_charge(jump_case)
step2 = q2-screened_charge(jump_case, sol2)
assert abs(q2) > 0.1 and abs(step2) < 2e-3
print(f"case 2: charge of F {q2:.6f} e, charge of K F {step2:.1e} e")
print("all good")
```

Output:

```
cell edge 8.0 bohr, lambda 0.8 1/bohr, lmax 6, order n 10
sphere A: centre [2. 2. 2.] bohr, R 1.8 bohr, q 1.0 e, p 0.0 e bohr, D 0.3 e bohr^2, a 12.0 bohr^-2
sphere B: centre [6. 5. 6.] bohr, R 1.4 bohr, q -0.4 e, p 0.2 e bohr, D 0.0 e bohr^2, a 16.0 bohr^-2
waves (index, coefficient in bohr^-3): (0, 0, 0) -0.00117+0.00000j; (1, 0, 0) 0.01000+0.00000j; (-1, 0, 0) 0.01000+0.00000j; (1, 1, -1) 0.00400+0.00300j; (-1, -1, 1) 0.00400-0.00300j
model Jacobian 1+k^2/G^2 with k = 1.2 1/bohr; largest eigenvalues:
  length    8 bohr: plain 3.335, Kerker 1.637
  length   32 bohr: plain 38.356, Kerker 2.179
  Kerker bound k^2/lambda^2 = 2.250
case 1, max error of W (hartree) at four sample points per region, not a bound: cutoff (1/bohr), waves, interstitial, in spheres, plain Fourier interstitial
     4    515 1.35e-02 1.82e-02 2.80e-02
     6   1863 1.30e-03 3.39e-03 9.44e-03
     8   4385 4.09e-04 3.10e-04 1.77e-02
    12  14939 1.73e-06 3.76e-06 1.42e-03
    16  35513 4.44e-08 2.34e-06 4.97e-04
order n: max error (hartree) at the four interstitial sample points, at cutoff 8 and at cutoff 12
   7 7.88e-05 6.62e-07
   8 1.44e-04 7.95e-07
  10 4.09e-04 1.73e-06
  12 7.71e-04 7.83e-07
  14 1.26e-03 1.45e-05
case 1 at cutoff 16: W and reference W (hartree)
  interstitial [4.5 4.  3.5] bohr: -0.209096 -0.209096
  interstitial [0. 0. 6.] bohr: 0.149088 0.149088
  interstitial [2. 5. 2.] bohr: 0.001784 0.001784
  interstitial [6.  7.5 6. ] bohr: 0.008400 0.008400
  in spheres also F and K F (bohr^-3):
  A + [ 0.3  0.2 -0.1] bohr: 4.292845 4.292845 15.801900 15.583267
  A + [ 1.  -0.5  0.7] bohr: -0.017749 -0.017746 -0.019989 -0.019085
  B + [0.1 0.1 0.2] bohr: -0.002324 -0.002324 3.871694 3.871813
  B + [-0.6  0.5  0.4] bohr: -0.262352 -0.262352 -0.015236 -0.001874
sphere A: Yukawa monopole 1.013423 e, pseudo-charge 0.968832 e
sphere B: Yukawa monopole -0.404020 e, pseudo-charge -0.393163 e
case 1: charge of F 5.9e-14 e (magnitude), of pseudo-density -0.024331 e, of K F -4.9e-08 e
G=0 term deleted: max error at the four interstitial sample points 9.33e-04 hartree, charge of K F -0.02416 e
Coulomb-limit moments: max error at the four interstitial sample points 1.07e-03 hartree
case 2 at cutoff 16: W and direct kernel sum (hartree)
  [4.5 4.  3.5] bohr: -0.176975 -0.176975
  [0. 0. 6.] bohr: 0.153569 0.153569
  [2. 5. 2.] bohr: 0.162560 0.162560
  [6.  7.5 6. ] bohr: -0.089409 -0.089410
case 2: charge of F 2.184126 e, charge of K F -3.1e-07 e
all good
```
